# Multiphonon Capture with Coupling Linear in the Accepting Coordinate: verification in Python

```python
"""
Result under test: for two equal-frequency harmonic curves and a coupling
V = V1*Q, with Q measured from the initial minimum,
    |<p_final|Q|0_initial>|^2 = x0^2 * (p-S)^2/S * exp(-S) S^p / p!
x0 = sqrt(hbar/(2 m omega)) : zero-point length of the mode
S  = (d/(2 x0))^2           : Huang-Rhys factor, d = shift of the final minimum
p  = number of phonons emitted, g = V1*x0 = coupling energy
Numerical work uses x = Q/sqrt(hbar/(m omega)), so x0 = 1/sqrt(2), d = sqrt(2 S),
and vibrational energies in units of hbar*omega.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.optimize import brentq

x = np.linspace(-22.0, 28.0, 5001)
dx = x[1] - x[0]
X0 = 1 / np.sqrt(2)


def oscillator_functions(y, count):
    """Normalized harmonic-oscillator functions 0..count-1 at points y."""
    f = np.zeros((count, y.size))
    f[0] = np.pi ** -0.25 * np.exp(-y ** 2 / 2)
    f[1] = np.sqrt(2) * y * f[0]
    for n in range(1, count - 1):
        f[n + 1] = (np.sqrt(2 / (n + 1)) * y * f[n]
                    - np.sqrt(n / (n + 1)) * f[n - 1])
    return f


def condon(p, S):
    return np.exp(-S) * S ** p / factorial(p)


def multiplier(p, S):
    return (p - S) ** 2 / S


initial = oscillator_functions(x, 61)

# Matrix elements by quadrature against the derived formulas
worst = 0.0
for S in (0.7, 3.0, 12.0):
    d = np.sqrt(2 * S)
    final = oscillator_functions(x - d, 61)
    overlap = final @ initial[0] * dx
    q_elem = final @ (x * initial[0]) * dx / X0
    q_from_final = final @ ((x - d) * initial[0]) * dx / X0
    for p in range(31):
        F = condon(p, S)
        assert abs(overlap[p] ** 2 - F) < 1e-11
        err = abs(q_elem[p] ** 2 - multiplier(p, S) * F)
        worst = max(worst, err)
        assert err < 1e-10
        assert abs(q_from_final[p] ** 2 - (p + S) ** 2 / S * F) < 1e-10
    assert abs(np.sum(q_elem ** 2) - 1) < 1e-10
    # The ratio of matrix element to overlap is the crossing coordinate
    for p in (1, 5, 9):
        gap = lambda y: -p + (y - d) ** 2 / 2 - y ** 2 / 2
        crossing = brentq(gap, -40, 40, xtol=1e-13) / X0
        assert abs(q_elem[p] / overlap[p] - crossing) < 1e-7

# Small-S limit: only one-phonon emission survives
small = oscillator_functions(x - np.sqrt(2e-6), 5) @ (x * initial[0]) * dx / X0
assert abs(small[1] ** 2 - 1) < 1e-5
assert max(small[0] ** 2, small[2] ** 2) < 1e-5

# Example: rough silicon nitride trap values
S, p = 12.0, 20
phonon_eV = 0.060
depth_eV = p * phonon_eV
g_eV = 1.0e-3
volume_nm3 = 1000.0
mass_ratio = 0.5
field_MV_cm = 5.0
trap_radius_nm = 0.5
T_room, T_hot = 300.0, 358.0
hbar_eVs = const.hbar / const.e
kB_eV = const.k / const.e

# Full two-state vibronic Hamiltonian: resonant splitting
def resonant_splitting(p_res, S_res, lam, size=140):
    a = np.diag(np.sqrt(np.arange(1, size)), 1)
    ladder_sum = a + a.T
    number = np.diag(np.arange(size, dtype=float))
    lower = (number - np.sqrt(S_res) * ladder_sum
             + (S_res - p_res) * np.eye(size))
    H = np.block([[number, lam * ladder_sum], [lam * ladder_sum, lower]])
    levels = np.linalg.eigvalsh(H)
    pair = np.sort(levels[np.argsort(abs(levels))[:2]])
    return pair[1] - pair[0]


lam = 1e-5
split = resonant_splitting(p, S, lam)
split_formula = 2 * lam * np.sqrt(multiplier(p, S) * condon(p, S))
assert abs(split / split_formula - 1) < 1e-3   # corrections of order lam^3 to the splitting remain
split_zero = resonant_splitting(12, S, lam)
assert split_zero < 0.02 * 2 * lam * np.sqrt(condon(12, S))

# Thermal average: same multiplier at fixed net phonon number
d = np.sqrt(2 * S)
final = oscillator_functions(x - d, 61)
overlaps = final @ initial.T * dx
q_matrix = final @ (x * initial).T * dx / X0


def thermal_factors(T, net):
    n = np.arange(26)
    weight = np.exp(-n * phonon_eV / (kB_eV * T))
    weight /= 1 / (1 - np.exp(-phonon_eV / (kB_eV * T)))
    return (np.sum(weight * overlaps[n + net, n] ** 2),
            np.sum(weight * q_matrix[n + net, n] ** 2))


thermal = {}
for T in (T_room, T_hot):
    for net in (8, 12, 16, 20):
        plain, linear = thermal_factors(T, net)
        assert abs(linear - multiplier(net, S) * plain) < 1e-10
    thermal[T] = thermal_factors(T, p)[1]

# Rates
def rate(strength, spacing_eV=phonon_eV):
    return 2 * np.pi / hbar_eVs * g_eV ** 2 * strength / spacing_eV


strength = multiplier(p, S) * condon(p, S)
capture_rate = rate(strength)
volume_cm3 = volume_nm3 * 1e-21
coefficient = capture_rate * volume_cm3
mass = mass_ratio * const.m_e
speed = 100 * np.sqrt(8 * const.k * T_room / (np.pi * mass))
cross_section = coefficient / speed

# Constant coupling +g or -g added to the linear one
const_ratio = {}
for sign in (1, -1):
    amplitude = q_matrix[p, 0] + sign * overlaps[p, 0]
    const_ratio[sign] = amplitude ** 2 / q_matrix[p, 0] ** 2
    expected = (1 + sign * np.sqrt(S) / (S - p)) ** 2
    assert abs(const_ratio[sign] - expected) < 1e-8

# Softer final mode, its level 22 kept in resonance at the same trap depth
soft_level = 22
r = (p + 0.5) / (soft_level + 0.5)
soft = r ** 0.25 * oscillator_functions(np.sqrt(r) * (x - d), 61)
soft_overlap = soft @ initial[0] * dx
soft_q = soft @ (x * initial[0]) * dx / X0
soft_ratio = soft_q[soft_level] ** 2 / r / strength


def bend(q_values, o_values):
    ratio = q_values / o_values
    return ratio[14] - 2 * ratio[18] + ratio[22]


assert abs(bend(q_matrix[:, 0], overlaps[:, 0])) < 1e-7
assert abs(bend(soft_q, soft_overlap)) > 1e-3

# Other neglected effects
field_shift_eV = field_MV_cm * 1e8 * trap_radius_nm * 1e-9
thermal_energy_eV = 1.5 * kB_eV * T_room
extra_phonons = thermal_energy_eV / phonon_eV
step = multiplier(p + 1, S) * condon(p + 1, S) / strength
electron_energy_ratio = step ** extra_phonons
band_density = 2 * (mass * const.k * T_room
                    / (2 * np.pi * const.hbar ** 2)) ** 1.5 * 1e-6
density = 1 / volume_cm3
wkb = (4 * np.sqrt(2 * mass) * (depth_eV * const.e) ** 1.5
       / (3 * const.hbar * const.e * field_MV_cm * 1e8))
attempt = phonon_eV / hbar_eVs / (2 * np.pi)
escape_rate = attempt * np.exp(-wkb)

print(f"Largest error of squared matrix element (units x0^2): {worst:.1e}")
print(f"Vibronic splitting / formula, p=20: {split / split_formula:.6f}")
print(f"Splitting at p=S=12 (units hbar*omega): {split_zero:.1e}")
print(f"  Condon-coupling splitting there: {2*lam*np.sqrt(condon(12, S)):.2e}")
print(f"Coupling g used in splitting test (hbar*omega): {lam:.0e}")
print(f"Phonon energy: {phonon_eV*1e3:.0f} meV; trap depth: {depth_eV:.2f} eV")
print(f"S = {S:.0f}, p = {p}; relaxation energy: {S*phonon_eV:.2f} eV")
print(f"Coupling g: {g_eV*1e3:.1f} meV in volume {volume_nm3:.0f} nm^3")
print("p, Condon factor, multiplier (p-S)^2/S, product:")
for k in (4, 8, 11, 12, 13, 16, 20, 24):
    F = condon(k, S)
    print(f"  {k:2d}  {F:.4e}  {multiplier(k, S):8.4f}  {multiplier(k, S)*F:.4e}")
print(f"Crossing coordinate Q_c/x0 at p=20: {(S-p)/np.sqrt(S):.4f}")
print(f"Final minimum d/x0: {2*np.sqrt(S):.4f}")
print(f"Matrix element g*sqrt(product): {g_eV*1e3*np.sqrt(strength):.4f} meV")
print(f"Capture rate at T=0 lattice: {capture_rate:.3e} 1/s")
print(f"Capture coefficient: {coefficient:.3e} cm^3/s")
print(f"Electron mass {mass_ratio} m_e; mean speed at 300 K: {speed:.3e} cm/s")
print(f"Capture cross-section: {cross_section:.3e} cm^2")
print("Neglected effects, as rate / model rate unless a unit is given:")
print(f"  lattice at {T_room:.0f} K: {thermal[T_room]/strength:.3f}")
print(f"  lattice at {T_hot:.0f} K: {thermal[T_hot]/strength:.3f}")
print(f"  electron energy 1.5kT = {thermal_energy_eV*1e3:.1f} meV"
      f" = {extra_phonons:.2f} phonon: {electron_energy_ratio:.3f}")
print(f"  field {field_MV_cm:.0f} MV/cm over {trap_radius_nm} nm:"
      f" {field_shift_eV:.2f} eV = {field_shift_eV/phonon_eV:.2f} phonons")
for k in (16, 24):
    print(f"  energy release of {k} phonons:"
          f" {multiplier(k, S)*condon(k, S)/strength:.3f}")
print(f"  constant coupling +g: {const_ratio[1]:.3f}")
print(f"  constant coupling -g: {const_ratio[-1]:.3f}")
print(f"  final frequency x {r:.4f} (level {soft_level}): {soft_ratio:.3f}")
print(f"  electron density: {density:.2e} cm^-3")
print(f"  band density of states at 300 K: {band_density:.2e} cm^-3")
print(f"  tunnelling exponent at {field_MV_cm:.0f} MV/cm: {wkb:.2f}")
print(f"  attempt rate omega/2pi: {attempt:.2e} 1/s")
print(f"  bare tunnelling rate, vibrational overlap left out: {escape_rate:.1e} 1/s")
print("all assertions hold")
```

It prints:

```
Largest error of squared matrix element (units x0^2): 1.1e-13
Vibronic splitting / formula, p=20: 1.000000
Splitting at p=S=12 (units hbar*omega): 2.0e-10
  Condon-coupling splitting there: 6.76e-06
Coupling g used in splitting test (hbar*omega): 1e-05
Phonon energy: 60 meV; trap depth: 1.20 eV
S = 12, p = 20; relaxation energy: 0.72 eV
Coupling g: 1.0 meV in volume 1000 nm^3
p, Condon factor, multiplier (p-S)^2/S, product:
   4  5.3086e-03    5.3333  2.8313e-02
   8  6.5523e-02    1.3333  8.7364e-02
  11  1.1437e-01    0.0833  9.5307e-03
  12  1.1437e-01    0.0000  0.0000e+00
  13  1.0557e-01    0.0833  8.7975e-03
  16  5.4293e-02    1.3333  7.2391e-02
  20  9.6820e-03    5.3333  5.1638e-02
  24  7.8725e-04   12.0000  9.4470e-03
Crossing coordinate Q_c/x0 at p=20: -2.3094
Final minimum d/x0: 6.9282
Matrix element g*sqrt(product): 0.2272 meV
Capture rate at T=0 lattice: 8.215e+09 1/s
Capture coefficient: 8.215e-09 cm^3/s
Electron mass 0.5 m_e; mean speed at 300 K: 1.522e+07 cm/s
Capture cross-section: 5.399e-16 cm^2
Neglected effects, as rate / model rate unless a unit is given:
  lattice at 300 K: 1.306
  lattice at 358 K: 1.461
  electron energy 1.5kT = 38.8 meV = 0.65 phonon: 0.811
  field 5 MV/cm over 0.5 nm: 0.25 eV = 4.17 phonons
  energy release of 16 phonons: 1.402
  energy release of 24 phonons: 0.183
  constant coupling +g: 0.321
  constant coupling -g: 2.054
  final frequency x 0.9111 (level 22): 0.202
  electron density: 1.00e+18 cm^-3
  band density of states at 300 K: 8.87e+18 cm^-3
  tunnelling exponent at 5 MV/cm: 12.70
  attempt rate omega/2pi: 1.45e+13 1/s
  bare tunnelling rate, vibrational overlap left out: 4.4e+07 1/s
all assertions hold
```
